# Fuller–Tabor pull-off of rough JKR surfaces: algorithm and universal curve: verification in Python

```python
"""
Result under test: for N equal JKR asperities with Gaussian summit heights on a
rigid backing, the largest mean tension is N*Fc*P(S), S = sigma/delta_c, with
one universal P, provided the surfaces were first pressed close enough.
  w work of adhesion, R tip radius, E combined modulus, sigma height deviation
  Fc = 1.5 pi w R            largest tension of one asperity
  delta_c = 0.75 (pi^2 w^2 R/E^2)^(1/3)   extension at which one neck breaks
  s   contact radius / contact radius at the break
  x   indentation / delta_c (negative when stretched), g tension / Fc
  D   separation from the mean summit plane / delta_c
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk
from scipy.stats import norm

pi = np.pi
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def indentation(s):
    return (s**2 - 4*np.sqrt(s))/3


def indentation_slope(s):
    return (2*s - 2/np.sqrt(s))/3


def pull(s):
    return 2*s**1.5/3 - s**3/9


def contact(x):
    """Stable contact radius s for the indentation x."""
    if x <= -1:
        return 1.0
    top = 3 + (6*abs(x))**0.25
    return brentq(lambda t: t**4 - 4*t - 3*x, 1.0, top, xtol=1e-14)**2


def height_nodes(D, S, floor=-1.0):
    """Nodes in s, weights times Gaussian; exp(-ref^2/2S^2) is taken out."""
    ref = max(D - 1, 0.0)
    half = np.sqrt(ref**2 + 80*S**2)
    low = max(floor, -1.0, -D - half)
    high = max(-D + half, low)
    s1, s2 = contact(low), contact(high)
    s = 0.5*(s2 - s1)*NODES + 0.5*(s2 + s1)
    y = D + indentation(s)
    gauss = np.exp(-(y - ref)*(y + ref)/(2*S**2))
    return s, 0.5*(s2 - s1)*WEIGHTS*gauss, ref


def scaled_tension(D, S, floor=-1.0):
    s, wt, ref = height_nodes(D, S, floor)
    total = np.sum(wt*pull(s)*indentation_slope(s))/(S*np.sqrt(2*pi))
    return total, -ref**2/(2*S**2)


def tension(D, S, floor=-1.0):
    total, exponent = scaled_tension(D, S, floor)
    return total*np.exp(exponent)


def falling_rate(D, S):
    """Positive multiple of -dT/dD, including the jump at the break."""
    s, wt, ref = height_nodes(D, S)
    jump = 5/9*np.exp(-((D - 1)**2 - ref**2)/(2*S**2))
    return jump + np.sum(wt*(np.sqrt(s) - s**2/3))


def pull_off(S):
    """Separation D at the maximum and the logarithm of P."""
    high = 1.0
    while falling_rate(high, S) <= 0:
        high = 1.5*high + 0.5
    D = brentq(falling_rate, -(S + 0.4), high, args=(S,), xtol=1e-12)
    total, exponent = scaled_tension(D, S)
    return D, np.log(total) + exponent


def P_of(S):
    return np.exp(pull_off(S)[1])


# ---- flat punch of unit radius: ring integral of the point-load solution
def punch_displacement(r):
    def ring(theta):
        q = np.sin(theta)
        return q*4*ellipk(4*r*q/(r + q)**2)/(r + q)/(2*pi**2)
    pts = [np.arcsin(r)] if r < 1 else None
    return quad(ring, 0, pi/2, points=pts, limit=200)[0]


assert abs(punch_displacement(0.4) - 0.5) < 1e-6
assert abs(punch_displacement(0.8) - 0.5) < 1e-6
assert abs(punch_displacement(1.7) - np.arcsin(1/1.7)/pi) < 1e-6
# punch increments with indentation a^2/R reproduce the paraboloid edge
edge = quad(lambda a: 2/pi*np.arcsin(a/1.3)*2*a, 0, 1.3)[0]
assert abs(1.3**2 - edge - 1.3**2/2) < 1e-7


# ---- JKR from numerical energy minimisation, R = E = 1, w = 8/pi
def hertz_force(a):
    return quad(lambda b: 2*b*2*b, 0, a)[0]


def total_energy(a, delta):
    work = quad(lambda b: hertz_force(b)*2*b, 0, a)[0]
    back = delta - a**2
    return work + hertz_force(a)*back + a*back**2 - pi*a**2*(8/pi)


def relaxed(delta):
    return minimize_scalar(total_energy, args=(delta,), bounds=(1, 6),
                           method='bounded', options={'xatol': 1e-9})


for x_test in (-0.6, 0.0, 1.0):
    delta = 3*x_test                       # delta_c = 3 in these units
    s_test = contact(x_test)
    assert abs(relaxed(delta).x - s_test) < 1e-5
    step = 1e-2
    force = (relaxed(delta + step).fun - relaxed(delta - step).fun)/(2*step)
    assert abs(force/12 + pull(s_test)) < 2e-4      # Fc = 12 here


# ---- collapse: height integral in SI units from the unscaled JKR equations
def si_pull_off(w, R, E, sigma):
    def depth(a):
        return a**2/R - np.sqrt(2*pi*w*a/E)

    def load(a):
        return 4*E*a**3/(3*R) - np.sqrt(8*pi*w*E*a**3)
    ell = (w*R**2/E)**(1/3)
    fold = minimize_scalar(lambda q: depth(q*ell)/depth(ell)*-1,
                           bounds=(0.05, 5), method='bounded',
                           options={'xatol': 1e-10}).x*ell
    reach = -depth(fold)
    one = -minimize_scalar(lambda q: load(q*ell)/(w*R), bounds=(0.3, 5),
                           method='bounded').fun*w*R

    def load_at(delta):
        if delta <= -reach*(1 - 1e-12):
            return load(fold)
        top = 3*fold + 2*np.sqrt(R*abs(delta))
        return load(brentq(lambda a: depth(a) - delta, fold, top,
                           xtol=1e-22, rtol=1e-13))

    def total(d):
        return quad(lambda z: load_at(z - d)*np.exp(-z**2/(2*sigma**2))
                    / (sigma*np.sqrt(2*pi)), d - reach, 9*sigma,
                    epsabs=1e-9*one, epsrel=1e-8, limit=200)[0]/one
    best = minimize_scalar(total, method='bounded',
                           bounds=(-sigma - 0.4*reach,
                                   2*reach + sigma**2/reach),
                           options={'xatol': 1e-4*reach})
    return -best.fun, reach, one


def break_extension(w, R, E):
    return 0.75*(pi**2*w**2*R/E**2)**(1/3)


materials = [(0.05, 0.5e-6, 1e8), (0.03, 100e-6, 1e6), (0.1, 5e-6, 5e9)]
collapse_error = 0.0
for w, R, E in materials:
    for S in (0.3, 1.0, 2.0):
        value, reach, one = si_pull_off(w, R, E, S*break_extension(w, R, E))
        assert abs(reach/break_extension(w, R, E) - 1) < 1e-7
        assert abs(one/(1.5*pi*w*R) - 1) < 1e-7
        collapse_error = max(collapse_error, abs(value/P_of(S) - 1))
assert collapse_error < 1e-5

# ---- one maximum only
for S in (0.2, 1.0, 3.0):
    grid = np.linspace(-4*S - 2, 4 + 2*S**2, 300)
    signs = np.sign([falling_rate(D, S) for D in grid])
    assert np.count_nonzero(np.diff(signs)) == 1

# ---- smooth limit
smooth_coeff = 27*3**(1/3)/64
err = [abs((1 - P_of(S))/S**2 - smooth_coeff) for S in (0.05, 0.025)]
assert err[1] < 0.02 and 3 < err[0]/err[1] < 5.5


# ---- rough limit
def moment(lam, n):
    return quad(lambda s: (-indentation(s))**n*pull(s)*indentation_slope(s)
                * np.exp(-lam*indentation(s)), 1, 40,
                epsabs=1e-12, epsrel=1e-11, limit=300)[0]


lam = brentq(moment, 0.3, 2.0, args=(0,))
I1, I2 = moment(lam, 1), moment(lam, 2)


def log_rough(S):
    return (np.log(I1/(np.sqrt(2*pi)*lam*S**3)) - lam**2*S**2/2
            - 1 - lam*I2/(2*I1))


rough_err = [pull_off(S)[1] - log_rough(S) for S in (20, 40, 80)]
assert abs(rough_err[2]) < 0.03
assert 3 < rough_err[1]/rough_err[2] < 5

# ---- worked example: wet polyurethane flake on an oxide wafer
w, R, E, sigma = 0.05, 0.5e-6, 1e8, 10e-9
side, per_side = 30e-6, 10
N = per_side**2
delta_c = break_extension(w, R, E)
Fc = 1.5*pi*w*R
S = sigma/delta_c
D_star, logP = pull_off(S)
P = np.exp(logP)
attached = norm.sf((D_star - 1)/S)
force_total = N*Fc*P


# ---- preload: only summits reached at the closest approach can be attached
def peak_after(D_min):
    return max(tension(D, S, floor=max(-1.0, D_min - D))
               for D in np.linspace(D_min, D_min + 6, 500))


enough, too_little = peak_after(D_star - 1), peak_after(D_star)
assert abs(enough/P - 1) < 1e-4
assert too_little < 0.999*P


def push_needed(S_value):
    """Loading force/(N Fc) at the required approach; negative: self-pulled."""
    return -tension(pull_off(S_value)[0] - 1, S_value, floor=0.0)


# ---- necks dropped at maximum tension instead of at the fold
x_peak = -3**(-2/3)
early = max(tension(D, S, floor=x_peak) for D in np.linspace(-2, 6, 500))
assert early < P

# ---- scatter of a finite set of asperities
rng = np.random.default_rng(7)
s_table = np.linspace(1, 12, 4000)
x_table, g_table = indentation(s_table), pull(s_table)
D_grid = np.linspace(-2, 6, 161)
samples = []
for _ in range(400):
    z = rng.normal(0, S, N)
    g_all = np.interp(z[None, :] - D_grid[:, None], x_table, g_table, left=0)
    samples.append(g_all.mean(axis=1).max())
samples = np.array(samples)
assert samples.mean() > P - 3*samples.std()/np.sqrt(400)

# ---- 30 % log-normal spread of tip radius at the same mean radius
y, wy = np.polynomial.hermite_e.hermegauss(9)
wy = wy/wy.sum()
width = np.sqrt(np.log(1 + 0.3**2))
ratio = np.exp(width*y - width**2/2)
spread = -minimize_scalar(
    lambda D: -sum(a*r*tension(D/r**(1/3), S/r**(1/3))
                   for a, r in zip(wy, ratio)),
    bounds=(-1, 6), method='bounded').fun

# ---- elastic coupling: point-load displacement from all other asperities
pitch = side/per_side
px, py = np.meshgrid(np.arange(per_side)*pitch, np.arange(per_side)*pitch)
px, py = px.ravel(), py.ravel()
dist = np.hypot(px[:, None] - px, py[:, None] - py)
np.fill_diagonal(dist, np.inf)
shift = (P*Fc/(pi*E*dist)).sum(axis=1)

# ---- other neglected effects
reach_adh = 0.3e-9
tabor = (R*w**2/(E**2*reach_adh**3))**(1/3)
a_peak = (9*pi*w*R**2/(8*E))**(1/3)
neck_stress = Fc/(pi*a_peak**2)
eps = 80*const.epsilon_0
salt = 1.0*const.N_A                       # 1 mol/m^3 of 1:1 salt
debye = np.sqrt(eps*const.k*298/(2*const.e**2*salt))
double_layer = 4*pi*R*eps/debye*0.025**2   # both surfaces at 25 mV
# (large-gap superposition formula extrapolated to contact; with both
# potentials held fixed the contact force is about half of this)
w_gain = 2*P_of(S/2**(2/3))/P
soft_gain = P_of(S/2**(2/3))/P

print("UNIVERSAL CURVE: S, P, D at pull-off, attached, push/(N Fc)")
for q in (0.1, 0.3, 0.5, 1.0, 1.5, 2.0, 3.0, 4.0):
    Dq, lq = pull_off(q)
    print(f"{q:4.1f} {np.exp(lq):10.3e} {Dq:7.3f} "
          f"{norm.sf((Dq - 1)/q):7.4f} {push_needed(q):8.4f}")
print(f"largest relative collapse error   {collapse_error:.1e}")
print(f"smooth-limit coefficient          {smooth_coeff:.4f}")
print(f"rough-limit lambda*               {lam:.4f}")
print(f"I'(lambda*), I''(lambda*)         {I1:.4f}, {I2:.4f}")
print("ln P minus rough law, S=20,40,80  "
      + ", ".join(f"{e:.4f}" for e in rough_err))
print("EXAMPLE INPUTS")
print(f"w = {w} J/m2, R = {R*1e6} um, E* = {E/1e6:.0f} MPa")
print(f"sigma = {sigma*1e9:.0f} nm, N = {N}, side = {side*1e6:.0f} um")
print("EXAMPLE RESULTS")
print(f"break extension delta_c           {delta_c*1e9:.3f} nm")
print(f"single pull-off force Fc          {Fc*1e9:.2f} nN")
print(f"roughness ratio S                 {S:.4f}")
print(f"normalised pull-off P             {P:.4f}")
print(f"separation at pull-off            {D_star*delta_c*1e9:.2f} nm")
print(f"attached fraction                 {attached:.4f}")
print(f"equal-height force N Fc           {N*Fc*1e6:.3f} uN")
print(f"flake pull-off force              {force_total*1e6:.3f} uN")
print(f"mean stress on flake              {force_total/side**2/1e3:.3f} kPa")
print(f"required closest approach         {(D_star-1)*delta_c*1e9:.2f} nm")
print(f"push there (negative: self-pull)  {push_needed(S)*N*Fc*1e6:.3f} uN")
print("NEGLECTED EFFECTS AND VARIANTS")
print(f"P if pressed only to pull-off gap {too_little:.4f}")
print(f"P if necks drop at max tension    {early:.4f}")
print(f"P with 30 % radius spread         {spread:.4f}")
print(f"P, 100 asperities: mean, std      "
      f"{samples.mean():.4f}, {samples.std():.4f}")
print(f"Tabor parameter (range 0.3 nm)    {tabor:.1f}")
print(f"neck radius at max tension        {a_peak*1e9:.1f} nm")
print(f"neck radius / tip radius          {a_peak/R:.3f}")
print(f"mean neck stress at max tension   {neck_stress/1e6:.2f} MPa")
print(f"coupling shift: mean, max-min     "
      f"{shift.mean()*1e9:.3f}, {np.ptp(shift)*1e9:.3f} nm")
print(f"coupling (max-min)/delta_c        {np.ptp(shift)/delta_c:.3f}")
print(f"Debye length (1 mM, 25 mV)        {debye*1e9:.2f} nm")
print(f"extrapolated double layer per tip {double_layer*1e9:.3f} nN")
print(f"same / mean pull P Fc             {double_layer/(P*Fc):.4f}")
print(f"force factor for doubled w        {w_gain:.3f}")
print(f"force factor for halved E*        {soft_gain:.3f}")
print("no test failed")
```

Output:

```
UNIVERSAL CURVE: S, P, D at pull-off, attached, push/(N Fc)
 0.1  9.938e-01   0.471  1.0000  -0.5825
 0.3  9.309e-01   0.338  0.9863  -0.4538
 0.5  8.123e-01   0.227  0.9388  -0.2859
 1.0  5.047e-01   0.325  0.7501  -0.0092
 1.5  2.811e-01   0.867  0.5354   0.0974
 2.0  1.440e-01   1.792  0.3461   0.1097
 3.0  2.994e-02   4.691  0.1093   0.0531
 4.0  4.564e-03   8.914  0.0239   0.0139
largest relative collapse error   1.3e-10
smooth-limit coefficient          0.6084
rough-limit lambda*               0.6191
I'(lambda*), I''(lambda*)         9.0304, -51.5319
ln P minus rough law, S=20,40,80  -0.0420, -0.0107, -0.0027
EXAMPLE INPUTS
w = 0.05 J/m2, R = 0.5 um, E* = 100 MPa
sigma = 10 nm, N = 100, side = 30 um
EXAMPLE RESULTS
break extension delta_c           8.044 nm
single pull-off force Fc          117.81 nN
roughness ratio S                 1.2432
normalised pull-off P             0.3839
separation at pull-off            4.33 nm
attached fraction                 0.6449
equal-height force N Fc           11.781 uN
flake pull-off force              4.523 uN
mean stress on flake              5.026 kPa
required closest approach         -3.72 nm
push there (negative: self-pull)  0.695 uN
NEGLECTED EFFECTS AND VARIANTS
P if pressed only to pull-off gap 0.2604
P if necks drop at max tension    0.2353
P with 30 % radius spread         0.3910
P, 100 asperities: mean, std      0.4077, 0.0509
Tabor parameter (range 0.3 nm)    16.7
neck radius at max tension        76.2 nm
neck radius / tip radius          0.152
mean neck stress at max tension   6.46 MPa
coupling shift: mean, max-min     1.251, 0.607 nm
coupling (max-min)/delta_c        0.075
Debye length (1 mM, 25 mV)        9.71 nm
extrapolated double layer per tip 0.287 nN
same / mean pull P Fc             0.0063
force factor for doubled w        3.286
force factor for halved E*        1.643
no test failed
```
